**Fundamental TM mode and normal-field jump of a silicon slot waveguide**

The program solves κh = arctan r + arctan(r tanh γa), with r = ε_s γ/(ε_o κ), for two 180 nm silicon slabs separated by a 50 nm oxide slot at 1550 nm. Here h is the slab thickness, a half the slot width, κ the transverse wavenumber in silicon, γ the decay constant in oxide, and ε_s and ε_o the relative permittivities. The effective index is 2.277, and the predicted jump of the normal electric field is ε_s/ε_o = 5.808. A finite-element solution that makes only the tangential electric field continuous gives 5.8075 at both the slot wall and the outer wall. The program asserts agreement of the eigenvalue, jumps, field contrasts, power fractions and absolute wall field between the two routes, and repeats the eigenvalue and slot-wall jump tests for a second geometry. A transfer-matrix scan asserts that two TM modes are guided and that their indices match the derived conditions. The output also gives estimates for finite strip width, unequal slabs, thickness errors, heating, graded walls, substrate leakage and optical nonlinearity; these use rough material coefficients and simplified models. The index of 2.059 for the 500 nm wide strip is about 0.03 above the value from a full two-dimensional solution, and the Kerr index change is meaningful only as an order of magnitude.

## Verification by program

```python
"""Fundamental TM mode of two silicon slabs separated by an oxide slot.

Result under test: for layers stacked along x and fields exp[i(beta z - omega t)],
the even TM mode obeys
    kappa*h = arctan(r) + arctan(r*tanh(gamma*a)),  r = eps_s*gamma/(eps_o*kappa),
and the normal field E_x is eps_s/eps_o times larger on the oxide side of a wall.
h: slab thickness; a: half the slot width; eps_s, eps_o: silicon and oxide
relative permittivities; kappa: transverse wavenumber in silicon; gamma: decay
constant in oxide; beta = n_eff*k0. Lengths are in nm unless stated otherwise.

Independent road: finite elements for the electric field in which only the
tangential component E_z is made continuous; E_x may jump by any amount.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

wavelength, slab, slot = 1550.0, 180.0, 50.0
n_s, n_o = 3.48, 1.444            # rough room-temperature indices
eps_s, eps_o = n_s**2, n_o**2
k0 = 2 * np.pi / wavelength
omega = 2 * np.pi * const.c / (wavelength * 1e-9)
power_per_width = 1e3             # W/m, equal to 1 mW per micrometre


def phase_mismatch(n, slot_width, slab_width, even=True, index_s=n_s):
    kap = k0 * np.sqrt(index_s**2 - n**2)
    gam = k0 * np.sqrt(n**2 - eps_o)
    ratio = index_s**2 * gam / (eps_o * kap)
    t = np.tanh(gam * slot_width / 2)
    inner = ratio * t if even else ratio / t
    return kap * slab_width - np.arctan(ratio) - np.arctan(inner)


def mode_index(slot_width, slab_width, even=True, index_s=n_s):
    return brentq(phase_mismatch, n_o + 1e-6, index_s - 1e-6,
                  args=(slot_width, slab_width, even, index_s), xtol=1e-13)


def transfer_mismatch(n, layers):
    """Carry H and H'/eps across the layers; zero for a guided mode."""
    gam = k0 * np.sqrt(n**2 - eps_o)
    h_field, flux = 1.0, gam / eps_o
    for thickness, eps in layers:
        q = k0 * np.sqrt(eps - n**2 + 0j)
        c, s = np.cos(q * thickness), np.sin(q * thickness)
        h_field, flux = (h_field * c + flux * eps * s / q,
                         -h_field * q * s / eps + flux * c)
    return np.real(flux + gam / eps_o * h_field)


def electric_field_mode(beta, slot_width, slab_width):
    """Lowest nonzero k of the curl-curl equation at fixed beta.

    E_x is linear and discontinuous, E_z = i*e_z is quadratic and continuous.
    Conducting walls stand 1200 nm outside the slabs.
    """
    a, b = slot_width / 2, slot_width / 2 + slab_width
    outer = 1200 * np.expm1(3 * np.linspace(0, 1, 81)) / np.expm1(3)
    right = np.concatenate([np.linspace(a, b, 73), b + outer[1:]])
    edges = np.concatenate([-right[::-1], np.linspace(-a, a, 21)[1:-1], right])
    lengths = np.diff(edges)
    mid = np.abs((edges[1:] + edges[:-1]) / 2)
    eps = np.where((mid > a) & (mid < b), eps_s, eps_o)
    count = len(lengths)
    size = 4 * count + 1
    stiff, mass = np.zeros((size, size)), np.zeros((size, size))
    linear = np.array([[2, 1], [1, 2]]) / 6
    quadratic = np.array([[4, 2, -1], [2, 16, 2], [-1, 2, 4]]) / 30
    slope = np.array([[-3, 4, -1], [1, -4, 3]])
    for e, length in enumerate(lengths):
        dof = np.array([2 * e, 2 * e + 1] +
                       [2 * count + 2 * e + j for j in range(3)])
        curl_op = np.hstack([beta * np.eye(2), -slope / length])
        stiff[np.ix_(dof, dof)] += curl_op.T @ (length * linear) @ curl_op
        local = np.zeros((5, 5))
        local[:2, :2], local[2:, 2:] = linear, quadratic
        mass[np.ix_(dof, dof)] += eps[e] * length * local
    free = np.delete(np.arange(size), [2 * count, size - 1])
    values, vectors = eigh(stiff[np.ix_(free, free)], mass[np.ix_(free, free)])
    pick = np.flatnonzero(values > 1e-3 * k0**2)[0]
    full = np.zeros(size)
    full[free] = vectors[:, pick]
    ex, ez = full[:2 * count].reshape(count, 2), full[2 * count:]
    triples = np.array([ez[2 * e:2 * e + 3] for e in range(count)])
    curl = beta * ex - (triples @ slope.T) / lengths[:, None]
    i_in = int(np.argmin(np.abs(edges - a)))
    i_out = int(np.argmin(np.abs(edges - b)))
    flow = lengths * np.einsum('ei,ij,ej->e', ex, linear, curl)
    return dict(k=np.sqrt(values[pick]), ex=ex, ez=ez, flow=flow, mid=mid,
                i_in=i_in, jump_in=ex[i_in - 1, 1] / ex[i_in, 0],
                jump_out=ex[i_out, 0] / ex[i_out - 1, 1])


# Mode constants from the derived condition
a = slot / 2
n_eff = mode_index(slot, slab)
n_odd = mode_index(slot, slab, even=False)
beta = n_eff * k0
kappa = k0 * np.sqrt(eps_s - n_eff**2)
gamma = k0 * np.sqrt(n_eff**2 - eps_o)
r = eps_s * gamma / (eps_o * kappa)
phi, psi = np.arctan(r * np.tanh(gamma * a)), np.arctan(r)
C = np.cosh(gamma * a) / np.cos(phi)
jump = eps_s / eps_o

# Field contrasts and power
centre_to_wall = 1 / np.cosh(gamma * a)
wall_to_si_peak = jump * np.cos(phi)
ez_over_ex = gamma / beta * np.tanh(gamma * a)
total_jump = np.sqrt((1 + ez_over_ex**2) / (1 / jump**2 + ez_over_ex**2))
I_slot = (a + np.sinh(2 * gamma * a) / (2 * gamma)) / eps_o
I_slabs = 2 * C**2 / eps_s * (slab / 2 + (np.sin(2 * psi) + np.sin(2 * phi))
                              / (4 * kappa))
I_clad = C**2 * np.cos(psi)**2 / (gamma * eps_o)
I_sum = I_slot + I_slabs + I_clad
# beta (1/nm) times I_sum (nm) has no unit, so no conversion is needed here
H0 = np.sqrt(2 * omega * const.epsilon_0 * power_per_width / (beta * I_sum))
field_unit = beta * 1e9 * H0 / (omega * const.epsilon_0)     # V/m
E_wall_slot = field_unit * np.cosh(gamma * a) / eps_o
E_wall_si = field_unit * np.cosh(gamma * a) / eps_s
E_centre = field_unit / eps_o
E_peak_si = field_unit * C / eps_s

# Test: number and position of all guided TM modes
stack = [(slab, eps_s), (slot, eps_o), (slab, eps_s)]
scan = np.linspace(n_o + 1e-5, n_s - 1e-5, 6001)
mismatch = transfer_mismatch(scan, stack)
places = np.flatnonzero(mismatch[:-1] * mismatch[1:] < 0)
roots = [brentq(transfer_mismatch, scan[i], scan[i + 1], args=(stack,),
                xtol=1e-13) for i in places]
assert len(roots) == 2
assert np.allclose(roots, [n_odd, n_eff], atol=1e-8)
assert np.all(np.diff(phase_mismatch(scan, slot, slab)) < 0)

# Test: electric-field solution that does not impose the jump of E_x
fem = electric_field_mode(beta, slot, slab)
i = fem['i_in']
fem_slot, fem_si = fem['ex'][i - 1, 1], fem['ex'][i, 0]
fem_ez = fem['ez'][2 * i]
in_slot = fem['mid'] < a
in_slab = (fem['mid'] > a) & (fem['mid'] < a + slab)
fem_total = np.hypot(fem_slot, fem_ez) / np.hypot(fem_si, fem_ez)
fem_fraction = fem['flow'][in_slot].sum() / fem['flow'].sum()
fem_slab_fraction = fem['flow'][in_slab].sum() / fem['flow'].sum()
fem_centre = fem['ex'][i - 10, 0]
fem_peak = np.abs(fem['ex'][in_slab]).max()
fem_power = 0.5 * fem['flow'].sum() / (omega * const.mu_0)
fem_E_wall = abs(fem_slot) * np.sqrt(power_per_width / fem_power)
# Discretization errors of wall values are of order (kappa*element)^2/12
assert abs(fem['k'] / k0 - 1) < 1e-5
assert abs(fem['jump_in'] / jump - 1) < 1e-3
assert abs(fem['jump_out'] / jump - 1) < 1e-3
assert abs(fem_centre / fem_slot - centre_to_wall) < 1e-3
assert abs(abs(fem_slot) / fem_peak / wall_to_si_peak - 1) < 2e-3
assert abs(fem_ez / fem_slot - ez_over_ex) < 1e-3
assert abs(fem_total / total_jump - 1) < 2e-3
assert abs(fem_fraction - I_slot / I_sum) < 1e-3
assert abs(fem_slab_fraction - I_slabs / I_sum) < 1e-3
assert abs(fem_E_wall / E_wall_slot - 1) < 2e-3

# Test: another geometry has another mode index but the same jump
n_other = mode_index(100.0, 220.0)
other = electric_field_mode(n_other * k0, 100.0, 220.0)
assert abs(other['k'] / k0 - 1) < 1e-5
assert abs(n_other - n_eff) > 0.01
assert abs(other['jump_in'] / jump - 1) < 1e-3

# Sizes of neglected effects; material coefficients are rough
strip = 500.0


def lateral_mismatch(n):
    inside = k0 * np.sqrt(n_eff**2 - n**2)
    outside = k0 * np.sqrt(n**2 - eps_o)
    return inside * strip / 2 - np.arctan2(outside, inside)


n_strip = brentq(lateral_mismatch, n_o + 1e-9, n_eff - 1e-9)
n_upper = n_s + 0.1
uneven = [(slab, eps_s), (slot, eps_o), (slab, n_upper**2)]
n_uneven = brentq(transfer_mismatch, n_eff - 0.2, n_eff + 0.3, args=(uneven,))
shift_slot = mode_index(slot + 5, slab) - n_eff
shift_slab = mode_index(slot, slab + 5) - n_eff
thermo_optic, heating = 1.8e-4, 50.0
shift_heat = mode_index(slot, slab, index_s=n_s + thermo_optic * heating) - n_eff
wall_slope = jump * gamma * np.tanh(gamma * a)   # H'/H on the silicon side
assert abs(beta * fem_ez / fem_si / wall_slope - 1) < 2e-3
buried_oxide = 2000.0
leak_factor = np.exp(-2 * gamma * buried_oxide)
kerr, breakdown = 5e-18, 1e9                    # m^2/W and V/m
peak_flow_si = 0.5 * E_peak_si * H0 * C         # W/m^2


def show(label, value, unit='', digits='.4f'):
    print(f"{label}: {value:{digits}} {unit}".rstrip())


show("wavelength", wavelength, "nm", '.0f')
show("slab thickness", slab, "nm", '.0f')
show("slot width", slot, "nm", '.0f')
show("silicon index", n_s, digits='.3f')
show("oxide index", n_o, digits='.3f')
show("silicon permittivity", eps_s)
show("oxide permittivity", eps_o)
show("k0", k0 * 1e3, "1/um")
show("n_eff, fundamental even TM", n_eff, digits='.5f')
show("n_eff, odd TM", n_odd, digits='.5f')
print("guided TM modes found by scan:", len(roots))
show("beta", beta * 1e3, "1/um")
show("kappa", kappa * 1e3, "1/um")
show("gamma", gamma * 1e3, "1/um")
show("r", r)
show("tanh(gamma a)", np.tanh(gamma * a))
show("kappa h", kappa * slab, "rad")
show("psi = arctan r", psi, "rad")
show("phi = arctan(r tanh(gamma a))", phi, "rad")
show("C, peak H in silicon over H at centre", C)
show("E_x jump, eps_s/eps_o", jump)
show("E_x jump, finite elements, slot wall", fem['jump_in'])
show("E_x jump, finite elements, outer wall", fem['jump_out'])
show("k from finite elements over k0", fem['k'] / k0, digits='.8f')
show("n_eff for 100 nm slot, 220 nm slabs", n_other)
show("E_x jump there, finite elements", other['jump_in'])
show("E_x slot centre over slot wall", centre_to_wall)
show("E_x slot wall over silicon peak", wall_to_si_peak)
show("|E_z/E_x| on slot side of wall", ez_over_ex)
show("jump of |E| at slot wall", total_jump)
show("I_slot", I_slot, "nm", '.3f')
show("I_slabs", I_slabs, "nm", '.3f')
show("I_clad", I_clad, "nm", '.3f')
show("power fraction in slot", 100 * I_slot / I_sum, "%", '.2f')
show("power fraction in slabs", 100 * I_slabs / I_sum, "%", '.2f')
show("power fraction in outer oxide", 100 * I_clad / I_sum, "%", '.2f')
show("power per width", power_per_width * 1e-3, "mW/um", '.1f')
show("H_y at slot centre", H0, "A/m", '.1f')
show("E_x slot side of wall", E_wall_slot * 1e-6, "V/um")
show("E_x silicon side of wall", E_wall_si * 1e-6, "V/um")
show("E_x slot centre", E_centre * 1e-6, "V/um")
show("E_x silicon peak", E_peak_si * 1e-6, "V/um")
show("n_eff of 500 nm wide strip, estimate", n_strip, digits='.3f')
show("n_eff, upper slab index +0.1", n_uneven)
show("E_x jump at that upper slab", n_upper**2 / eps_o, digits='.3f')
show("n_eff shift, slot +5 nm", shift_slot)
show("n_eff shift, both slabs +5 nm", shift_slab)
show("n_eff shift, silicon heated by 50 K", shift_heat)
show("H change over 1 nm graded slot wall, at most", 100 * wall_slope, "%", '.2f')
show("leak factor exp(-2 gamma d), d = 2 um", leak_factor, digits='.1e')
show("Kerr index change in silicon", kerr * peak_flow_si, digits='.1e')
show("slot field over rough oxide breakdown", E_wall_slot / breakdown,
     digits='.1e')
print("checks complete")
```

Running it gives:

```
wavelength: 1550 nm
slab thickness: 180 nm
slot width: 50 nm
silicon index: 3.480
oxide index: 1.444
silicon permittivity: 12.1104
oxide permittivity: 2.0851
k0: 4.0537 1/um
n_eff, fundamental even TM: 2.27704
n_eff, odd TM: 1.53294
guided TM modes found by scan: 2
beta: 9.2304 1/um
kappa: 10.6678 1/um
gamma: 7.1370 1/um
r: 3.8857
tanh(gamma a): 0.1766
kappa h: 1.9202 rad
psi = arctan r: 1.3189 rad
phi = arctan(r tanh(gamma a)): 0.6013 rad
C, peak H in silicon over H at centre: 1.2321
E_x jump, eps_s/eps_o: 5.8080
E_x jump, finite elements, slot wall: 5.8075
E_x jump, finite elements, outer wall: 5.8075
k from finite elements over k0: 1.00000000
n_eff for 100 nm slot, 220 nm slabs: 2.3322
E_x jump there, finite elements: 5.8068
E_x slot centre over slot wall: 0.9843
E_x slot wall over silicon peak: 4.7893
|E_z/E_x| on slot side of wall: 0.1365
jump of |E| at slot wall: 4.5933
I_slot: 24.235 nm
I_slabs: 30.879 nm
I_clad: 6.336 nm
power fraction in slot: 39.44 %
power fraction in slabs: 50.25 %
power fraction in outer oxide: 10.31 %
power per width: 1.0 mW/um
H_y at slot centre: 6159.6 A/m
E_x slot side of wall: 2.5745 V/um
E_x silicon side of wall: 0.4433 V/um
E_x slot centre: 2.5341 V/um
E_x silicon peak: 0.5376 V/um
n_eff of 500 nm wide strip, estimate: 2.059
n_eff, upper slab index +0.1: 2.3044
E_x jump at that upper slab: 6.147
n_eff shift, slot +5 nm: -0.0253
n_eff shift, both slabs +5 nm: 0.0307
n_eff shift, silicon heated by 50 K: 0.0048
H change over 1 nm graded slot wall, at most: 0.73 %
leak factor exp(-2 gamma d), d = 2 um: 4.0e-13
Kerr index change in silicon: 1.0e-08
slot field over rough oxide breakdown: 2.6e-03
checks complete
```
